# Interaction of an electron with a closed shell in Slater integrals: a numerical check

```python
# Result under test: an electron nl outside a filled shell n'l' has the
# first-order Coulomb interaction energy
#   E = (4l'+2) F0 - (2l'+1) sum_k (l k l';0 0 0)^2 Gk
# for every projection m and either spin.
# Fk, Gk: direct and exchange Slater radial integrals, P(r) = r R(r).
# c^k(lm,l'm') = sqrt(4 pi/(2k+1)) * integral of Y*_lm Y_k,m-m' Y_l'm'.
# In names, "outer" means nl and "closed" means n'l'. Hartree atomic units.
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import eval_legendre, gammainc, gammaincc, lpmv
from sympy.physics.wigner import wigner_3j
from pyscf import gto
from pyscf.fci import cistring, direct_spin1

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)

# Product quadrature on the unit sphere
x_nodes, x_weights = np.polynomial.legendre.leggauss(24)
phi_nodes = 2 * np.pi * np.arange(32) / 32
COS, PHI = [g.ravel() for g in np.meshgrid(x_nodes, phi_nodes, indexing="ij")]
SPHERE_W = np.repeat(x_weights, 32) * 2 * np.pi / 32
SIN = np.sqrt(1 - COS**2)
DIRECTIONS = np.array([SIN * np.cos(PHI), SIN * np.sin(PHI), COS])


def harmonic(l, m, cosine, phi):
    if m < 0:
        return (-1) ** abs(m) * np.conj(harmonic(l, -m, cosine, phi))
    norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                     * math.factorial(l - m) / math.factorial(l + m))
    return norm * lpmv(m, l, cosine) * np.exp(1j * m * phi)


def angular_c(k, l, m, lp, mp):
    q = m - mp
    if abs(q) > k:
        return 0.0
    product = (np.conj(harmonic(l, m, COS, PHI)) * harmonic(k, q, COS, PHI)
               * harmonic(lp, mp, COS, PHI))
    return math.sqrt(4 * math.pi / (2 * k + 1)) * np.sum(SPHERE_W * product).real


def three_j_squared(a, b, c):
    return float(wigner_3j(a, b, c, 0, 0, 0) ** 2)


def exchange_ranks(l, lp):
    return range(abs(l - lp), l + lp + 1, 2)


# Integral of three Legendre polynomials against the squared 3j symbol
for l in range(4):
    for lp in range(4):
        for k in range(8):
            triple = 0.5 * np.sum(x_weights * eval_legendre(l, x_nodes)
                                  * eval_legendre(lp, x_nodes)
                                  * eval_legendre(k, x_nodes))
            assert abs(triple - three_j_squared(l, k, lp)) < 1e-12
            if k in exchange_ranks(l, lp):
                assert triple > 1e-4
            else:
                assert abs(triple) < 1e-12

# Closed-shell sums of angular coefficients, computed from their definition
for lp in range(4):
    for k in range(0, 2 * lp + 1, 2):
        total = sum(angular_c(k, lp, mp, lp, mp) for mp in range(-lp, lp + 1))
        assert abs(total - (2 * lp + 1 if k == 0 else 0)) < 1e-11
    for l in range(4):
        for k in exchange_ranks(l, lp):
            expected = (2 * lp + 1) * three_j_squared(l, k, lp)
            for m in range(-l, l + 1):
                total = sum(angular_c(k, l, m, lp, mp) ** 2
                            for mp in range(-lp, lp + 1))
                assert abs(total - expected) < 1e-11

# Integral of three harmonics is one constant times a 3j symbol
for l, lp, k in [(2, 1, 1), (2, 1, 3), (2, 2, 2), (3, 1, 2)]:
    constant = (math.sqrt((2*l + 1) * (2*lp + 1) * (2*k + 1) / (4 * math.pi))
                * float(wigner_3j(l, lp, k, 0, 0, 0)))
    square_sum = 0.0
    for m in range(-l, l + 1):
        for mp in range(-lp, lp + 1):
            q = -m - mp
            if abs(q) > k:
                continue
            symbol = float(wigner_3j(l, lp, k, m, mp, q))
            integral = np.sum(SPHERE_W * harmonic(l, m, COS, PHI)
                              * harmonic(lp, mp, COS, PHI)
                              * harmonic(k, q, COS, PHI))
            assert abs(integral - constant * symbol) < 1e-11
            square_sum += symbol**2
    assert abs(square_sum - 1) < 1e-12


# Sphere average of powers of three null vectors: a positive pairing count
def null_vector():
    u, v = rng.normal(size=(2, 3))
    v = v - u * (u @ v) / (u @ u)
    return (u / np.linalg.norm(u)) + 1j * (v / np.linalg.norm(v))


for l, lp, k in [(2, 1, 1), (2, 1, 3), (2, 2, 2), (3, 2, 3)]:
    a, b, c = null_vector(), null_vector(), null_vector()
    average = np.sum(SPHERE_W * (a @ DIRECTIONS)**l * (b @ DIRECTIONS)**lp
                     * (c @ DIRECTIONS)**k) / (4 * math.pi)
    n_ab, n_bc, n_ca = (l + lp - k) // 2, (lp + k - l) // 2, (k + l - lp) // 2
    f = math.factorial
    count = f(l) * f(lp) * f(k) / (f(n_ab) * f(n_bc) * f(n_ca))
    count /= math.prod(range(1, l + lp + k + 2, 2))
    assert abs(average - count * (a @ b)**n_ab * (b @ c)**n_bc
               * (c @ a)**n_ca) < 1e-11

# Addition theorem, projection by a Legendre kernel, and product expansion
cos0, phi0 = 0.37, 1.1
direction0 = np.array([math.sqrt(1 - cos0**2) * math.cos(phi0),
                       math.sqrt(1 - cos0**2) * math.sin(phi0), cos0])
cos_omega = direction0 @ DIRECTIONS
for l in range(4):
    kernel = sum(harmonic(l, m, COS, PHI) * np.conj(harmonic(l, m, cos0, phi0))
                 for m in range(-l, l + 1))
    assert np.allclose(kernel, (2*l + 1) / (4*math.pi)
                       * eval_legendre(l, cos_omega), atol=1e-11)
    density = sum(abs(harmonic(l, m, COS, PHI))**2 for m in range(-l, l + 1))
    assert np.allclose(density, (2*l + 1) / (4*math.pi), atol=1e-11)
    for rank in range(5):
        for m in range(-l, l + 1):
            projected = np.sum(SPHERE_W * eval_legendre(rank, cos_omega)
                               * harmonic(l, m, COS, PHI))
            target = (4 * math.pi / (2*l + 1) * harmonic(l, m, cos0, phi0)
                      if rank == l else 0)
            assert abs(projected - target) < 1e-11
        expansion = sum((2*L + 1) * three_j_squared(rank, l, L)
                        * eval_legendre(L, cos_omega)
                        for L in range(rank + l + 1))
        assert np.allclose(expansion, eval_legendre(rank, cos_omega)
                           * eval_legendre(l, cos_omega), atol=1e-11)

# Radial integrals: the smaller radius is written as t times the larger one
nodes, weights = np.polynomial.legendre.leggauss(200)
R_NODES, R_W = 10 * (nodes + 1), 10 * weights
nodes, weights = np.polynomial.legendre.leggauss(80)
T_NODES, T_W = 0.5 * (nodes + 1), 0.5 * weights


def normalized(function):
    norm = math.sqrt(np.sum(R_W * function(R_NODES)**2))
    return lambda r: function(r) / norm


def slater_integral(k, density1, density2):
    large = R_NODES[:, None]
    small = large * T_NODES[None, :]
    values = (density1(small) * density2(large)
              + density2(small) * density1(large))
    return float(R_W @ (values * T_NODES**k) @ T_W)


def direct_integral(k, p_outer, p_closed):
    return slater_integral(k, lambda r: p_outer(r)**2, lambda r: p_closed(r)**2)


def exchange_integral(k, p_outer, p_closed):
    def overlap(r):
        return p_outer(r) * p_closed(r)
    return slater_integral(k, overlap, overlap)


def closed_shell_terms(l, lp, p_outer, p_closed):
    direct = (4*lp + 2) * direct_integral(0, p_outer, p_closed)
    exchange = (2*lp + 1) * sum(three_j_squared(l, k, lp)
                                * exchange_integral(k, p_outer, p_closed)
                                for k in exchange_ranks(l, lp))
    return direct, exchange


# Gaussian two-electron integrals, evaluated without a multipole expansion
EXP_OUTER, EXP_CLOSED = 0.9, 1.6


def gaussian_radial(l, exponent):
    return normalized(lambda r: r**(l + 1) * np.exp(-exponent * r**2))


def gaussian_repulsion(l, lp):
    mol = gto.M(atom="He 0 0 0", verbose=0,
                basis={"He": [[lp, [EXP_CLOSED, 1.0]], [l, [EXP_OUTER, 1.0]]]})
    offsets = mol.ao_loc_nr()
    closed, outer = [], []
    for shell in range(mol.nbas):
        members = list(range(offsets[shell], offsets[shell + 1]))
        if abs(mol.bas_exp(shell)[0] - EXP_CLOSED) < 1e-9:
            closed += members
        else:
            outer += members
    assert len(closed) == 2*lp + 1 and len(outer) == 2*l + 1
    order = closed + outer
    return mol.intor("int2e")[np.ix_(order, order, order, order)]


largest_deviation = 0.0
for l in range(4):
    for lp in range(4):
        repulsion = gaussian_repulsion(l, lp)
        n = 2*lp + 1
        coulomb = 2 * np.einsum("abpp->ab", repulsion[n:, n:, :n, :n])
        exchange = np.einsum("appb->ab", repulsion[n:, :n, :n, n:])
        direct_term, exchange_term = closed_shell_terms(
            l, lp, gaussian_radial(l, EXP_OUTER), gaussian_radial(lp, EXP_CLOSED))
        unit = np.eye(2*l + 1)
        deviation = max(np.abs(coulomb - direct_term * unit).max(),
                        np.abs(exchange - exchange_term * unit).max())
        largest_deviation = max(largest_deviation, deviation)
        assert deviation < 1e-9


# Coulomb matrix between explicit determinants given as occupation bit masks
def determinant_block(repulsion, determinants):
    norb = repulsion.shape[0]
    nelec = tuple(bin(mask).count("1") for mask in determinants[0])
    strings = [[int(s) for s in cistring.make_strings(range(norb), count)]
               for count in nelec]
    places = [(strings[0].index(up), strings[1].index(down))
              for up, down in determinants]
    operator = direct_spin1.absorb_h1e(np.zeros((norb, norb)), repulsion,
                                       norb, nelec, 0.5)
    shape = (len(strings[0]), len(strings[1]))
    columns = []
    for place in places:
        vector = np.zeros(shape)
        vector[place] = 1.0
        image = direct_spin1.contract_2e(operator, vector, norb, nelec)
        image = np.asarray(image).reshape(shape)
        columns.append([image[other] for other in places])
    return np.array(columns).T


repulsion = gaussian_repulsion(2, 1)
p_gauss, d_gauss = gaussian_radial(1, EXP_CLOSED), gaussian_radial(2, EXP_OUTER)
direct_term, exchange_term = closed_shell_terms(2, 1, d_gauss, p_gauss)
gauss_formula = direct_term - exchange_term
core = 0b111
d_masks = [1 << (3 + i) for i in range(5)]
shell_energy = determinant_block(repulsion, [(core, core)])[0, 0]
up_block = determinant_block(repulsion, [(core | d, core) for d in d_masks])
down_block = determinant_block(repulsion, [(core, core | d) for d in d_masks])
for block in (up_block, down_block):
    assert np.allclose(block - shell_energy * np.eye(5),
                       gauss_formula * np.eye(5), atol=1e-9)

# Two outer electrons: the filled shell only shifts their Coulomb matrix
pairs = [(first, second) for first in d_masks for second in d_masks]
with_shell = determinant_block(repulsion, [(core | a, core | b) for a, b in pairs])
without_shell = determinant_block(repulsion, pairs)
assert np.allclose(with_shell - without_shell,
                   (shell_energy + 2 * gauss_formula) * np.eye(25), atol=1e-9)
assert np.ptp(np.linalg.eigvalsh(without_shell)) > 1e-3

# Electron-electron repulsion energy within the filled p shell, without self-interaction
f0_shell = direct_integral(0, p_gauss, p_gauss)
f2_shell = direct_integral(2, p_gauss, p_gauss)
shell_formula = 3 * (5 * f0_shell - 3 * three_j_squared(1, 2, 1) * f2_shell)
assert abs(shell_energy - shell_formula) < 1e-9

# Worked model: 3d electron outside 3p6, P(r) proportional to r^3 exp(-zeta r)
ZETA_P, ZETA_D = 3.0, 2.0
p_model = normalized(lambda r: r**3 * np.exp(-ZETA_P * r))
d_model = normalized(lambda r: r**3 * np.exp(-ZETA_D * r))
F0, F2 = [direct_integral(k, d_model, p_model) for k in (0, 2)]
G1, G3 = [exchange_integral(k, d_model, p_model) for k in (1, 3)]


# Same integrals by adaptive quadrature over incomplete gamma functions
def gamma_route(k, decay1, decay2):
    norm = (2 * ZETA_P)**7 * (2 * ZETA_D)**7 / math.factorial(6)**2

    def integrand(r):
        inside = (math.gamma(7 + k) * gammainc(7 + k, decay1 * r)
                  / decay1**(7 + k) / r**(k + 1))
        outside = (math.gamma(6 - k) * gammaincc(6 - k, decay1 * r)
                   / decay1**(6 - k) * r**k)
        return norm * r**6 * math.exp(-decay2 * r) * (inside + outside)
    return quad(integrand, 0, 20, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


for k, value in ((0, F0), (2, F2)):
    assert abs(gamma_route(k, 2 * ZETA_P, 2 * ZETA_D) - value) < 1e-9
for k, value in ((1, G1), (3, G3)):
    assert abs(gamma_route(k, ZETA_P + ZETA_D, ZETA_P + ZETA_D) - value) < 1e-9

d_projections, p_projections = range(-2, 3), range(-1, 2)
c2_d = {m: angular_c(2, 2, m, 2, m) for m in d_projections}
c2_p = {mp: angular_c(2, 1, mp, 1, mp) for mp in p_projections}
c_squared = {(k, m, mp): angular_c(k, 2, m, 1, mp)**2
             for k in (1, 3) for m in d_projections for mp in p_projections}
J = {(m, mp): F0 + c2_d[m] * c2_p[mp] * F2
     for m in d_projections for mp in p_projections}
K = {(m, mp): c_squared[1, m, mp] * G1 + c_squared[3, m, mp] * G3
     for m in d_projections for mp in p_projections}
direct_term, exchange_term = closed_shell_terms(2, 1, d_model, p_model)
energy = direct_term - exchange_term
for m in d_projections:
    assert abs(2 * sum(J[m, mp] for mp in p_projections) - direct_term) < 1e-10
    assert abs(sum(K[m, mp] for mp in p_projections) - exchange_term) < 1e-10

# Remove the 3p electron with m' = +1 and spin up
hole_up = [energy - J[m, 1] + K[m, 1] for m in d_projections]
hole_down = [energy - J[m, 1] for m in d_projections]
assert np.ptp(hole_up) > 1e-3 and np.ptp(hole_down) > 1e-3
assert max(abs(a - b) for a, b in zip(hole_up, hole_down)) > 1e-3


def row(values):
    return " ".join(f"{value + 0.0:10.6f}" for value in values)


print(f"zeta_3p = {ZETA_P:.1f}, zeta_3d = {ZETA_D:.1f} 1/bohr")
for name, value in (("F0", F0), ("F2", F2), ("G1", G1), ("G3", G3)):
    print(f"{name}(3d,3p) = {value:.6f} hartree")
for k in (1, 3):
    square = wigner_3j(2, k, 1, 0, 0, 0)**2
    print(f"(2 {k} 1;000)^2 = {square}, times 3 = {3 * square} (no unit)")
print("c^2(1m',1m'), m'=-1,0,1 (no unit):", row(c2_p.values()))
print("c^2(2m,2m), m=0,1,2 (no unit):", row(c2_d[m] for m in (0, 1, 2)))
print("squared c^k(2m,1m') for m'=-1,0,1, then their sum (no unit)")
for k in (1, 3):
    for m in (0, 1, 2):
        entries = [c_squared[k, m, mp] for mp in p_projections]
        print(f"k={k} m={m}:", row(entries + [sum(entries)]))
print("pair energies for m'=-1,0,1, then their sum (hartree)")
for name, table in (("J", J), ("K", K)):
    for m in (0, 1, 2):
        entries = [table[m, mp] for mp in p_projections]
        print(f"{name} m={m}:", row(entries + [sum(entries)]))
print(f"direct term 6 F0 = {direct_term:.6f} hartree")
print(f"exchange term (to subtract) = {exchange_term:.6f} hartree")
print(f"exchange/direct = {100 * exchange_term / direct_term:.3f} percent")
print(f"interaction energy E = {energy:.6f} hartree")
print(f"interaction energy E = {energy * HARTREE_EV:.4f} eV")
print("3p5, hole at m'=+1 spin up: diagonal energies, m=-2..2 (hartree)")
print("3d spin up:  ", row(hole_up))
print("3d spin down:", row(hole_down))
print(f"Gaussian check: exponents p {EXP_CLOSED}, d {EXP_OUTER} 1/bohr^2")
print(f"p6+d, determinants: {up_block[0, 0] - shell_energy:.8f} hartree")
print(f"p6+d, formula: {gauss_formula:.8f} hartree")
print(f"p6 alone, determinant: {shell_energy:.8f} hartree")
print(f"p6 alone, formula: {shell_formula:.8f} hartree")
print(f"largest deviation, all l,l'<=3: {largest_deviation:.1e} hartree")
print("all assertions hold")
```

Running it gives:

```
zeta_3p = 3.0, zeta_3d = 2.0 1/bohr
F0(3d,3p) = 0.601685 hartree
F2(3d,3p) = 0.283130 hartree
G1(3d,3p) = 0.339888 hartree
G3(3d,3p) = 0.202905 hartree
(2 1 1;000)^2 = 2/15, times 3 = 2/5 (no unit)
(2 3 1;000)^2 = 3/35, times 3 = 9/35 (no unit)
c^2(1m',1m'), m'=-1,0,1 (no unit):  -0.200000   0.400000  -0.200000
c^2(2m,2m), m=0,1,2 (no unit):   0.285714   0.142857  -0.285714
squared c^k(2m,1m') for m'=-1,0,1, then their sum (no unit)
k=1 m=0:   0.066667   0.266667   0.066667   0.400000
k=1 m=1:   0.000000   0.200000   0.200000   0.400000
k=1 m=2:   0.000000   0.000000   0.400000   0.400000
k=3 m=0:   0.073469   0.110204   0.073469   0.257143
k=3 m=1:   0.122449   0.097959   0.036735   0.257143
k=3 m=2:   0.183673   0.061224   0.012245   0.257143
pair energies for m'=-1,0,1, then their sum (hartree)
J m=0:   0.585506   0.634042   0.585506   1.805054
J m=1:   0.593595   0.617864   0.593595   1.805054
J m=2:   0.617864   0.569327   0.617864   1.805054
K m=0:   0.037567   0.112998   0.037567   0.188131
K m=1:   0.024846   0.087854   0.075431   0.188131
K m=2:   0.037268   0.012423   0.138440   0.188131
direct term 6 F0 = 3.610108 hartree
exchange term (to subtract) = 0.188131 hartree
exchange/direct = 5.211 percent
interaction energy E = 3.421977 hartree
interaction energy E = 93.1167 eV
3p5, hole at m'=+1 spin up: diagonal energies, m=-2..2 (hartree)
3d spin up:     2.841382   2.853227   2.874038   2.903813   2.942553
3d spin down:   2.804114   2.828382   2.836471   2.828382   2.804114
Gaussian check: exponents p 1.6, d 0.9 1/bohr^2
p6+d, determinants: 4.45713928 hartree
p6+d, formula: 4.45713928 hartree
p6 alone, determinant: 15.34346740 hartree
p6 alone, formula: 15.34346740 hartree
largest deviation, all l,l'<=3: 8.3e-14 hartree
all assertions hold
```
